# One trap, one mode: multiphonon trap ionisation as a phonon sum

## The model

I take one electron trap in a silicon nitride film as a model system, with two charge states (occupied, empty) and one lattice mode. The assumed parameters are the thermal depth $W_T=$ 1.4 eV, the optical depth $W_{opt}=$ 2.8 eV, the phonon energy $\hbar\omega=$ 0.07 eV and an isotropic effective mass $m=$ 0.5 $m_e$. The conditions are $T=$ 300 K and a field of magnitude $F=$ 0.5 V/nm. The elementary charge is $q>0$, and the force $qF$ on the electron points along $+z$.

Energies count from the empty, relaxed trap with the electron at rest at the band edge beside it. I drop the common zero-point energy:

$$H_{empty}=\hbar\omega\,b^\dagger b,\qquad H_{occ}=-W_T+\hbar\omega\,a^\dagger a,\qquad a=b+\sqrt S .$$

At the relaxed occupied position, $b=-\sqrt S$ classically, so the empty state costs $S\hbar\omega$ there. Vertical ionisation therefore costs $W_T+S\hbar\omega=W_{opt}$, which fixes

$$S=\frac{W_{opt}-W_T}{\hbar\omega}=20.$$

If the mode goes from $m_i$ to $m_i+n$ quanta while the electron leaves, energy conservation puts the electron at $-W_n$, with

$$W_n=W_T+n\hbar\omega .$$

Positive $n$ means phonons emitted and a deeper tunnel barrier. Negative $n$ means phonons absorbed.

My premises:

1. The occupied mode is in thermal equilibrium.
2. The vibrational overlaps do not depend on the electron's position (Condon approximation).
3. In channel $n$ the electron has the normalised tail of a zero-range trap of depth $W_n>0$.
4. The field is weak in the sense $b_n\gg1$, with $b_n$ defined below.

The rate is then $P=\sum_n w_nP_n$, and I need two factors.

## The lattice factor

Let $w_n$ be the thermal probability of a change by $n$ quanta. With $x=\hbar\omega/kT$ and $n\ge0$, the overlaps of the displaced oscillator give

$$w_n=(1-e^{-x})\sum_{m_i\ge0}e^{-m_ix}\,e^{-S}S^n\frac{m_i!}{(m_i+n)!}\left[L_{m_i}^{(n)}(S)\right]^2 .$$

Swapping the two quantum numbers leaves the squared overlap unchanged, so $w_{-n}=e^{-nx}w_n$.

To sum this I use the generating function

$$G(\theta)=\sum_n w_ne^{in\theta}=\left\langle e^{-i\theta a^\dagger a}e^{i\theta b^\dagger b}\right\rangle .$$

With $D(\alpha)=\exp(\alpha a^\dagger-\alpha^*a)$ I have $b=D(\sqrt S)\,a\,D(-\sqrt S)$. The operator inside the average becomes

$$D(\sqrt S e^{-i\theta})D(-\sqrt S)=e^{iS\sin\theta}D\big(\sqrt S(e^{-i\theta}-1)\big).$$

The thermal average is $\langle D(\gamma)\rangle=e^{-|\gamma|^2(\bar N+1/2)}$, where $\bar N=1/(e^x-1)$. Hence

$$G=\exp\left[iS\sin\theta-S(2\bar N+1)(1-\cos\theta)\right]
=e^{-S(2\bar N+1)}\exp\left\{S\left[(\bar N+1)e^{i\theta}+\bar Ne^{-i\theta}\right]\right\}.$$

I now insert $e^{(z/2)(v+1/v)}=\sum_nI_n(z)v^n$ with $v=e^{x/2}e^{i\theta}$ and $z=2S\sqrt{\bar N(\bar N+1)}=S/\sinh(x/2)$. Since $2\bar N+1=\coth(x/2)$,

$$w_n=\exp\left[\frac{nx}{2}-S\coth\frac x2\right]I_n\left(\frac{S}{\sinh(x/2)}\right).$$

The derivative of $G$ at $\theta=0$ gives $\langle n\rangle=S$. The mean barrier is therefore $W_{opt}$, not $W_T$.

For $T\to0$ the law becomes Poissonian: $w_n=e^{-S}S^n/n!$ for $n\ge0$, and zero for $n<0$.

## The tunnel factor

Let $\kappa_n=\sqrt{2mW_n}/\hbar$ and $f=2mqF/\hbar^2$. The normalised zero-range state is $\sqrt{\kappa_n/2\pi}\,e^{-\kappa_nr}/r$. Its transverse Fourier transform at the plane $z=0$ has the squared modulus $2\pi\kappa_n/p^2$, where $p^2=\kappa_n^2+k_\perp^2$.

Beyond that plane the $z$ part obeys $\varphi''=(p^2-fz)\varphi$. Its outgoing solution is $\mathrm{Bi}(\xi)+i\,\mathrm{Ai}(\xi)$ with $\xi=(p^2-fz)/f^{2/3}$. I match it to the field-free amplitude at $z=0$. For $p^3\gg f$ the flux per unit squared amplitude is $(\hbar p/m)e^{-4p^3/3f}$. Integrating over $k_\perp$, with $k_\perp dk_\perp=p\,dp$,

$$P_n=\frac{\hbar\kappa_n}{m}\int_{\kappa_n}^{\infty}e^{-4p^3/3f}\,dp\;\to\;\frac{\hbar f}{4m\kappa_n}e^{-b_n},\qquad b_n=\frac{4\kappa_n^3}{3f}\gg1 .$$

In the original quantities this reads

$$P_n=\frac{qF}{2\sqrt{2mW_n}}\exp\left(-\frac{4\sqrt{2m}\,W_n^{3/2}}{3\hbar qF}\right).$$

## The general statement

Putting the two factors together gives the Makram-Ebeid–Lannoo rate:

$$P=\sum_{W_n>0}\exp\left[\frac{n\hbar\omega}{2kT}-S\coth\frac{\hbar\omega}{2kT}\right]I_n\left(\frac{S}{\sinh(\hbar\omega/2kT)}\right)P_n .$$

The restriction matters for bookkeeping: here $W_{-20}=0$, so the sum starts at $n=-19$. Emission into states above the band edge is outside this tunnelling sum.

## Numbers

I compute the weights twice: from the oscillator levels one by one, and from the Bessel formula. The last column is the share of channel $n$ in the total rate.

| $n$ | $W_n$ (eV) | $w_n$, level sum | $w_n$, Bessel | share of $P$ |
|---|---|---|---|---|
| −5 | 1.05 | 3.303 × 10⁻¹⁰ | 3.303 × 10⁻¹⁰ | 0.0147 |
| 0 | 1.4 | 9.194 × 10⁻⁷ | 9.194 × 10⁻⁷ | 0.130 |
| 1 | 1.47 | 3.396 × 10⁻⁶ | 3.396 × 10⁻⁶ | 0.139 |
| 5 | 1.75 | 2.504 × 10⁻⁴ | 2.504 × 10⁻⁴ | 0.0545 |
| 20 | 2.80 | 0.08331 | 0.08331 | 1.63 × 10⁻⁹ |

The full rates are:

- level-by-level sum: $P=$ 70.572 s⁻¹
- general formula: $P=$ 70.572 s⁻¹

They agree to better than one part in a million, as they should: both use the same $P_n$, and the Bessel function is the closed form of the level sum.

The weak-field parameter is $b_0=$ 16.0. At $n=-10$, where the barrier is half of $W_T$, it is 5.66. Channels below $n=-10$ carry less than a thousandth of the sum.

## What the small model tells me

The channel $n=1$ contributes more than either neighbour, although the mean of $n$ under the lattice weights $w_n$ alone is $S$. Tunnelling favours shallow barriers, and the lattice weight favours $n$ near $S$. The rate comes from the compromise.

Neither $W_T$ nor $W_{opt}$ as a single barrier reproduces it:

| Calculation | Rate (s⁻¹) |
|---|---|
| one barrier $W_{opt}$ | 1.38 × 10⁻⁶ |
| phonon sum, $T\to0$ | 4.53 |
| phonon sum, 300 K | 70.6 |
| one barrier $W_T$ | 9.95 × 10⁶ |

For these parameters the phonon sum lies between the two single-barrier rates, and heating the mode from $T\to0$ to 300 K raises it by a factor of 15.6. In this model $P_n$ does not depend on temperature, so the whole increase comes from $w_n$.